**Gradient selection in HMQC and HSQC: density-matrix tests**

A pathway is refocused when G1(r p1 + q1) + G2(r p2 + q2) − r G3 = 0, where p and q are the proton and carbon coherence orders and r = γH/γC. The ratio common to both experiments for carbon order +1 is r/2 : r/2 : 1, or 2:2:1 for r = 4. The program asserts this symbolically and by scanning integer ratios in simulated pulse sequences, reading the selected carbon order from the t1 phase. It also asserts that signals averaged over sample slices agree with sums over pathways, for r = 4 and for the true r. With faulty flip angles, the output shows five refocused pathways for CH in HSQC but one in HMQC; for CH2 the numbers are nine and one. For the stated gradients and sample and the assumed r = 3.9769, literal 2:2:1 keeps 0.789 of the desired signal, and raising G3 from 0.10000 to 0.10058 T/m restores it. The printed leakage for protons on 12C is a sharp-edge upper bound, not a predicted value.

## Check in Python

```python
"""Gradient selection in 1H-13C HMQC and HSQC.

Result under test: with gradients G1, G2 in the two halves of t1 and G3 before
detection, a pathway survives when
    G1*(r*p1 + q1) + G2*(r*p2 + q2) - r*G3 = 0,
p, q = proton and carbon coherence orders, r = gamma_H/gamma_C.
The common ratio for carbon order +1 in both experiments is r/2 : r/2 : 1,
that is 2:2:1 for r = 4.  Detection sees p = -1, q = 0.
The tests propagate density matrices slice by slice through the sample.
"""
from itertools import product
from types import SimpleNamespace
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import expm

J_CH = 140.0                    # Hz, model one-bond coupling
J_HH = -12.0                    # Hz, model proton-proton coupling
PROTON_OFFSETS = (40.0, 95.0)   # Hz
CARBON_OFFSET = 130.0           # Hz
DELTA = 1 / (2 * J_CH)          # s
T1 = 3.0e-3                     # s
H_SCALE, C_SCALE = 0.85, 0.90   # actual / nominal flip angle
HALF_SPIN = [np.array([[0, 1], [1, 0]], complex) / 2,
             np.array([[0, -1j], [1j, 0]], complex) / 2,
             np.array([[1, 0], [0, -1]], complex) / 2]


def spin_system(n_protons, j_ch=J_CH):
    """n protons followed by one carbon."""
    n = n_protons + 1

    def embed(op, site):
        result = np.eye(1)
        for k in range(n):
            result = np.kron(result, op if k == site else np.eye(2))
        return result

    spins = [[embed(op, k) for op in HALF_SPIN] for k in range(n)]
    protons, carbon = spins[:-1], spins[-1]
    hx, hy, hz = [sum(s[a] for s in protons) for a in range(3)]
    ham = CARBON_OFFSET * carbon[2]
    for offset, s in zip(PROTON_OFFSETS, protons):
        ham = ham + offset * s[2] + j_ch * s[2] @ carbon[2]
    if n_protons == 2:
        ham = ham + J_HH * sum(protons[0][a] @ protons[1][a] for a in range(3))
    mh, mc = np.diag(hz).real, np.diag(carbon[2]).real
    return SimpleNamespace(
        n=n_protons, hx=hx, hy=hy, hz=hz, cx=carbon[0], cz=carbon[2],
        ham=2 * np.pi * ham, detect=hx + 1j * hy,
        norm=np.trace(hy @ hy).real,
        p=np.rint(mh[:, None] - mh[None, :]).astype(int),
        q=np.rint(mc[:, None] - mc[None, :]).astype(int))


def sequence(system, kind, t1=T1, h_scale=1.0, c_scale=1.0):
    """Propagators before G1, between G1 and G2, between G2 and G3."""
    def free(t):
        return expm(-1j * system.ham * t)

    def pulse(op, degrees, scale):
        return expm(-1j * np.deg2rad(degrees * scale) * op)

    h90x = pulse(system.hx, 90, h_scale)
    h90y = pulse(system.hy, 90, h_scale)
    h180 = pulse(system.hx, 180, h_scale)
    c90 = pulse(system.cx, 90, c_scale)
    c180 = pulse(system.cx, 180, c_scale)
    half = free(t1 / 2)
    if kind == "HMQC":
        return half @ c90 @ free(DELTA) @ h90x, h180, free(DELTA) @ c90 @ half
    echo = free(DELTA / 2) @ h180 @ c180 @ free(DELTA / 2)
    return half @ c90 @ h90y @ echo @ h90x, h180, echo @ h90x @ c90 @ half


def turn(u, rho):
    return u @ rho @ u.conj().T


def pathway_amplitudes(system, steps, rho0):
    """Signal carried by each (p1, q1, p2, q2), without any gradient."""
    orders = list(product(range(-system.n, system.n + 1), (-1, 0, 1)))
    start, found = turn(steps[0], rho0), {}
    for p1, q1 in orders:
        first = np.where((system.p == p1) & (system.q == q1), start, 0)
        middle = turn(steps[1], first)
        for p2, q2 in orders:
            second = np.where((system.p == p2) & (system.q == q2), middle, 0)
            final = turn(steps[2], second)
            amplitude = np.trace(final @ system.detect) / system.norm
            if abs(amplitude) > 1e-10:
                found[(p1, q1, p2, q2)] = amplitude
    return found


def sliced_signal(system, steps, rho0, gradients, ratio, angles):
    """Average signal over slices; angle = gamma_C * unit gradient * time * z."""
    weight = ratio * system.p + system.q
    rho = np.broadcast_to(rho0, (len(angles),) + rho0.shape)
    for u, g in zip(steps, gradients):
        rho = turn(u, rho) * np.exp(-1j * angles[:, None, None] * g * weight)
    return np.einsum("kij,ji->k", rho, system.detect).mean() / system.norm


def leftover(path, gradients, ratio):
    p1, q1, p2, q2 = path
    g1, g2, g3 = gradients
    return g1 * (ratio * p1 + q1) + g2 * (ratio * p2 + q2) - ratio * g3


def passing(amplitudes, gradients=(2, 2, 1)):
    return {k: a for k, a in amplitudes.items() if leftover(k, gradients, 4) == 0}


# Common gradient ratio, solved symbolically for arbitrary gamma ratio.
r = sp.symbols("r", positive=True)
kernel = sp.Matrix([[r + 1, 1 - r, -r], [1, 1, -r]]).nullspace()
assert len(kernel) == 1
common = [sp.simplify(x / kernel[0][2]) for x in kernel[0]]
assert all(sp.simplify(a - b) == 0 for a, b in zip(common, (r / 2, r / 2, 1)))

# Which carbon order does a ratio select?  Read it from the t1 phase.
ch = spin_system(1)
circle = 2 * np.pi * np.arange(128) / 128
TIMES = (1.0e-3, 1.7e-3)
ideal_steps = {k: [sequence(ch, k, t) for t in TIMES] for k in ("HMQC", "HSQC")}


def selected_order(kind, gradients):
    a, b = [sliced_signal(ch, s, ch.hz, gradients, 4, circle)
            for s in ideal_steps[kind]]
    if abs(abs(a) - 0.5) > 1e-9 or abs(abs(b) - 0.5) > 1e-9:
        return 0
    for q in (1, -1):
        phase = np.exp(-2j * np.pi * q * CARBON_OFFSET * (TIMES[1] - TIMES[0]))
        if abs(b / a - phase) < 1e-8:
            return q
    return 0


shared = {}
for g1, g2 in product(range(-6, 7), repeat=2):
    signs = tuple(selected_order(k, (g1, g2, 1)) for k in ("HMQC", "HSQC"))
    if 0 not in signs:
        shared[(g1, g2, 1)] = signs
assert [g for g, s in shared.items() if s == (1, 1)] == [(2, 2, 1)]
assert selected_order("HMQC", (2, 2, -1)) == -1
assert selected_order("HSQC", (2, 2, -1)) == -1
assert selected_order("HMQC", (5, 3, 4)) == 1

# All order sequences allowed by 2:2:1, for one to three protons.
allowed, counts, closest_12c = {}, [], []
for n in (1, 2, 3):
    span = range(-n, n + 1)
    everything = list(product(span, (-1, 0, 1), span, (-1, 0, 1)))
    allowed[n] = {k for k in everything if leftover(k, (2, 2, 1), 4) == 0}
    counts.append(len(allowed[n]))
    assert counts[-1] == 4 * n + 1
    closest_12c.append(min(abs(leftover((a, 0, b, 0), (2, 2, 1), 4))
                           for a, b in product(span, repeat=2)))
assert min(closest_12c) == 4

# Pathways actually produced, with ideal and with wrong flip angles.
wanted = {"HMQC": (1, 1, -1, 1), "HSQC": (0, 1, 0, 1)}
ideal, faulty, faulty_steps = {}, {}, {}
for kind in wanted:
    ideal[kind] = passing(pathway_amplitudes(ch, sequence(ch, kind), ch.hz))
    assert set(ideal[kind]) == {wanted[kind]}
    assert abs(abs(ideal[kind][wanted[kind]]) - 0.5) < 1e-10
    faulty_steps[kind] = sequence(ch, kind, T1, H_SCALE, C_SCALE)
    faulty[kind] = pathway_amplitudes(ch, faulty_steps[kind], ch.hz)
    direct = sliced_signal(ch, faulty_steps[kind], ch.hz, (2, 2, 1), 4, circle)
    assert abs(direct - sum(passing(faulty[kind]).values())) < 1e-8
assert set(passing(faulty["HMQC"])) == {wanted["HMQC"]}
assert set(passing(faulty["HSQC"])) == allowed[1]

# A CH2 group with coupled protons.
ch2 = spin_system(2)
ch2_paths = {k: passing(pathway_amplitudes(
    ch2, sequence(ch2, k, T1, H_SCALE, C_SCALE), ch2.hz)) for k in wanted}
assert set(ch2_paths["HMQC"]) == {wanted["HMQC"]}

# Protons without a carbon partner, and polarization native to carbon.
lone = spin_system(1, j_ch=0.0)
for kind in wanted:
    steps = sequence(lone, kind, T1, H_SCALE, C_SCALE)
    assert abs(sliced_signal(lone, steps, lone.hz, (0, 0, 0), 4, circle)) > 1e-3
    assert abs(sliced_signal(lone, steps, lone.hz, (2, 2, 1), 4, circle)) < 1e-10
assert not passing(pathway_amplitudes(ch, faulty_steps["HMQC"], ch.cz))
assert not passing(pathway_amplitudes(ch, sequence(ch, "HSQC"), ch.cz))
native = pathway_amplitudes(ch, faulty_steps["HSQC"], ch.cz)
native_leak = abs(native.get(wanted["HSQC"], 0))
assert native_leak > 1e-4

# Real gamma ratio and a finite, uniformly filled sample.
FREQUENCY_RATIO = 0.2514502     # tabulated 13C/1H resonance frequency ratio
gamma_h = constants.physical_constants["proton gyromag. ratio"][0]
gamma_c = gamma_h * FREQUENCY_RATIO
true_r = 1 / FREQUENCY_RATIO
G3, DURATION, LENGTH = 0.10, 1.0e-3, 0.015     # T/m, s, m
spread = gamma_c * G3 * DURATION * LENGTH
n_slices = 6000
angles = spread * ((np.arange(n_slices) + 0.5) / n_slices - 0.5)
rounded, tuned = (2, 2, 1), (2, 2, 4 / true_r)


def retention(path, gradients):
    return np.sinc(leftover(path, gradients, true_r) * spread / (2 * np.pi))


for kind, gradients in product(wanted, (rounded, tuned)):
    direct = sliced_signal(ch, faulty_steps[kind], ch.hz, gradients, true_r, angles)
    summed = sum(a * retention(k, gradients) for k, a in faulty[kind].items())
    # midpoint slicing of the fastest phase winding limits the agreement
    assert abs(direct - summed) < 1e-4
for path in allowed[1]:
    assert abs(abs(leftover(path, rounded, true_r)) - (4 - true_r)) < 1e-12
    expected = 0 if path[0] + path[2] == 0 else 2 * (4 - true_r)
    assert abs(abs(leftover(path, tuned, true_r)) - expected) < 1e-12

bound_12c = 2 / (true_r * tuned[2] * spread)
ABUNDANCE_RATIO = 99            # round number of 12C per 13C

print("Common ratio for general r:", " : ".join(str(x) for x in common))
print("Integer ratios G1,G2,G3 serving both (carbon order HMQC, HSQC):")
for g, s in shared.items():
    print("  ", g, "->", s)
for g in ((2, 2, 1), (2, 2, -1), (5, 3, 4)):
    print(f"Ratio {g}: order selected HMQC {selected_order('HMQC', g):+d},"
          f" HSQC {selected_order('HSQC', g):+d} (0 = not selected)")
print("Sequences passing 2:2:1 for CH, CH2, CH3:", counts)
print("Smallest gradient sum for 12C-bound protons:", min(closest_12c))
print(f"Model: J_CH {J_CH:.0f} Hz, J_HH {J_HH:.0f} Hz, t1 {T1*1e3:.1f} ms,"
      f" Delta {DELTA*1e3:.3f} ms")
print(f"Offsets: 1H {PROTON_OFFSETS} Hz, 13C {CARBON_OFFSET:.0f} Hz")
print(f"Flip-angle factors: 1H {H_SCALE:.2f}, 13C {C_SCALE:.2f}")
for kind in wanted:
    print(f"{kind} ideal selected amplitude (full signal = 1):"
          f" {abs(ideal[kind][wanted[kind]]):.4f}")
    print(f"{kind} surviving paths with faulty pulses: CH"
          f" {len(passing(faulty[kind]))}, CH2 {len(ch2_paths[kind])}")
print(f"HMQC faulty-pulse desired amplitude:"
      f" {abs(faulty['HMQC'][wanted['HMQC']]):.4f}")
print("HSQC faulty pulses: (p1,q1,p2,q2), amplitude, kept 2:2:1, kept tuned")
for path in sorted(allowed[1]):
    print(f"  {path}: {abs(faulty['HSQC'][path]):.4f},"
          f" {retention(path, rounded):.4f}, {retention(path, tuned):.4f}")
print(f"Native 13C in desired HSQC path, full 1H signal = 1:"
      f" {native_leak / true_r:.5f}")
print(f"gamma_H {gamma_h:.6e} rad/(s T), gamma_C {gamma_c:.6e} rad/(s T)")
print(f"r = gamma_H/gamma_C: {true_r:.5f}; 4 - r: {4-true_r:.5f}")
print(f"Exact ratio: {true_r/2:.5f} : {true_r/2:.5f} : 1")
print(f"G1 = G2: {2*G3:.3f} T/m; G3 rounded: {G3:.5f} T/m;"
      f" G3 tuned: {G3*tuned[2]:.5f} T/m")
print(f"Gradient length {DURATION*1e3:.1f} ms, sample length {LENGTH*1e3:.0f} mm")
print(f"Carbon phase spread Theta: {spread:.2f} rad")
print(f"Leftover phase spread at 2:2:1: {(4-true_r)*spread:.3f} rad")
print(f"Sharp-edge bound on 12C-H leakage fraction: {bound_12c:.5f}")
print(f"Same bound / selected HMQC signal, 12C:13C = {ABUNDANCE_RATIO}:"
      f" {ABUNDANCE_RATIO*bound_12c/abs(ideal['HMQC'][wanted['HMQC']]):.3f}")
print("OK")
```

Running it gives:

```
Common ratio for general r: r/2 : r/2 : 1
Integer ratios G1,G2,G3 serving both (carbon order HMQC, HSQC):
   (-2, -2, 1) -> (-1, -1)
   (-1, -3, 1) -> (1, -1)
   (2, 2, 1) -> (1, 1)
   (3, 1, 1) -> (-1, 1)
Ratio (2, 2, 1): order selected HMQC +1, HSQC +1 (0 = not selected)
Ratio (2, 2, -1): order selected HMQC -1, HSQC -1 (0 = not selected)
Ratio (5, 3, 4): order selected HMQC +1, HSQC +0 (0 = not selected)
Sequences passing 2:2:1 for CH, CH2, CH3: [5, 9, 13]
Smallest gradient sum for 12C-bound protons: 4
Model: J_CH 140 Hz, J_HH -12 Hz, t1 3.0 ms, Delta 3.571 ms
Offsets: 1H (40.0, 95.0) Hz, 13C 130 Hz
Flip-angle factors: 1H 0.85, 13C 0.90
HMQC ideal selected amplitude (full signal = 1): 0.5000
HMQC surviving paths with faulty pulses: CH 1, CH2 1
HSQC ideal selected amplitude (full signal = 1): 0.5000
HSQC surviving paths with faulty pulses: CH 5, CH2 9
HMQC faulty-pulse desired amplitude: 0.4484
HSQC faulty pulses: (p1,q1,p2,q2), amplitude, kept 2:2:1, kept tuned
  (-1, 1, 1, 1): 0.1030, 0.7890, 1.0000
  (0, -1, 1, -1): 0.1008, 0.7890, 0.3123
  (0, 1, 0, 1): 0.3117, 0.7890, 1.0000
  (1, -1, 0, -1): 0.0229, 0.7890, 0.3123
  (1, 1, -1, 1): 0.0362, 0.7890, 1.0000
Native 13C in desired HSQC path, full 1H signal = 1: 0.00725
gamma_H 2.675222e+08 rad/(s T), gamma_C 6.726851e+07 rad/(s T)
r = gamma_H/gamma_C: 3.97693; 4 - r: 0.02307
Exact ratio: 1.98847 : 1.98847 : 1
G1 = G2: 0.200 T/m; G3 rounded: 0.10000 T/m; G3 tuned: 0.10058 T/m
Gradient length 1.0 ms, sample length 15 mm
Carbon phase spread Theta: 100.90 rad
Leftover phase spread at 2:2:1: 2.328 rad
Sharp-edge bound on 12C-H leakage fraction: 0.00496
Same bound / selected HMQC signal, 12C:13C = 99: 0.981
OK
```
